# Why an abrupt thermostat border reflects sound from a collision cascade: a numerical check

```python
"""
Reflection of sound at the edge of a velocity-damped (thermostatted) region.

Result under test: a wave of angular frequency w that enters a half-space with
weak damping force -m*g*v is reflected with amplitude r = -i*g/(4*w), for
wavelengths long against the atomic spacing and time factor exp(-i*w*t).
Also tested: the exact coefficient, lattice and oblique corrections, a ramped
edge, a finite layer with a fixed back, and the echo of short pulses.

Symbols: c sound speed (nm/ps), a atomic spacing (nm), g damping rate (1/ps),
w angular frequency (rad/ps), s pulse width (ps), L layer thickness (nm).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import erf, ive

c = 8.4               # rough longitudinal sound speed of silicon, nm/ps
a_si = 0.136          # rough spacing of (100) atomic layers, nm
density = 2330.0      # rough density of silicon, kg/m3
freq = 1.0            # THz
w0 = 2 * np.pi * freq
s = 0.2               # ps
rates = (1.0, 10.0, 100.0)


def r_exact(w, g):
    """Continuum half-space reflection, free of cancellation at small g."""
    n = np.sqrt(1 + 1j * g / w)
    return -1j * (g / w) / (1 + n) ** 2


def r_chain(w, damping, a, cos_angle=1.0):
    """Reflection from the equations of motion of a chain of atoms.

    damping lists g of each damped atom from the edge inwards; the next atom
    is fixed. Marching runs from the fixed atom towards the free side.
    """
    free = (a / c) ** 2 * (w * cos_angle) ** 2
    loss = 1j * (a / c) ** 2 * w
    inner = 0j * w
    outer = 1 + 0j * w
    for g in reversed(np.asarray(damping).tolist()):
        inner, outer = outer, (2 - free - loss * g) * outer - inner
    half_phase = 0.5 * np.arccos(1 - free / 2)
    p = np.exp(1j * half_phase)
    return (outer * p - inner / p) / (inner * p - outer / p)


def deep_layer(g, a):
    """Uniform damping deep enough to hide the fixed far end."""
    depth = max(30.0, 14 * c / g)
    return np.full(int(depth / a), g)


# ---- half-space: weak limit, exact formula, strong limit ----
g_test = 0.02 * w0
r_weak_num = r_chain(w0, deep_layer(g_test, 0.02), 0.02)
r_weak_law = -1j * g_test / (4 * w0)
assert abs(r_weak_num / r_weak_law - 1) < 0.015   # next order is g/(2w)
assert abs(abs(r_weak_num) / abs(r_weak_law) - 1) < 1e-3
for g in rates:
    assert abs(r_chain(w0, deep_layer(g, 0.02), 0.02) - r_exact(w0, g)) < 4e-3
g_huge = 1e6 * w0
loss_ratio = (1 - abs(r_exact(w0, g_huge)) ** 2) / (2 * np.sqrt(2) * 1e-3)
assert abs(loss_ratio - 1) < 0.01

# ---- lattice correction of a nearest-neighbour chain, short wavelength ----
# Silicon's own longitudinal branch has a lower top and a larger correction.
w_max = 2 * c / a_si
w_high = 2 * np.pi * 8.0
g_high = 0.01 * w_high
lattice_num = abs(r_chain(w_high, deep_layer(g_high, a_si), a_si))
lattice_factor = 1 / (1 - (w_high / w_max) ** 2)
assert abs(lattice_num / (g_high / (4 * w_high) * lattice_factor) - 1) < 3e-3

# ---- oblique incidence of a scalar wave ----
g_obl = 0.01 * w0
oblique_ratio = {}
for angle in (45, 60):
    cosine = np.cos(np.radians(angle))
    value = abs(r_chain(w0, deep_layer(g_obl, 0.04), 0.04, cosine))
    oblique_ratio[angle] = value / (g_obl / (4 * w0))
    assert abs(oblique_ratio[angle] * cosine ** 2 - 1) < 0.01

# ---- linear ramp of the damping at the edge ----
ramp_length = 3.0
g_ramp = 0.005 * w0
profile = deep_layer(g_ramp, 0.04)
x_sites = (np.arange(profile.size) + 0.5) * 0.04
profile = profile * np.minimum(x_sites / ramp_length, 1)
ramp_num = abs(r_chain(w0, profile, 0.04)) / (g_ramp / (4 * w0))
kl = w0 * ramp_length / c
ramp_law = abs(np.sin(kl) / kl)
assert abs(ramp_num / ramp_law - 1) < 0.03        # attenuation along the ramp


# ---- finite layer with a fixed back ----
def r_layer(w, g, thickness):
    front = r_exact(w, g)
    n = np.sqrt(1 + 1j * g / w)
    trip = np.exp(2j * w * n * thickness / c)
    return (front - trip) / (1 - front * trip)


for g in (1.0, 10.0):
    layer = np.full(100, g)
    assert abs(r_chain(w0, layer, 0.02) - r_layer(w0, g, 100.5 * 0.02)) < 4e-3


# ---- pulses on a half-space ----
def front_fraction(g, width, power):
    """Returned energy share; spectrum w**power * exp(-(w*width)**2)."""
    def weight(x):
        return 2 * x * x ** (2 * power) * np.exp(-(x * x * width) ** 2)
    top = np.sqrt(7 / width)
    up = quad(lambda x: weight(x) * abs(r_exact(x * x, g)) ** 2,
              0, top, limit=400, epsabs=1e-12)[0]
    return up / quad(weight, 0, top, limit=400)[0]


C_freq = quad(lambda x: 2 * x * abs(r_exact(x * x, 1.0)) ** 2,
              0, np.inf, limit=400)[0]
C_time = np.pi / 2 * quad(lambda x: (ive(1, x) / x) ** 2,
                          0, np.inf, limit=400)[0]
assert abs(C_freq / C_time - 1) < 1e-4
g_small = 0.01 / s
uni_law = 2 * C_freq / np.sqrt(np.pi) * g_small * s
bi_law = (g_small * s) ** 2 / 8
assert abs(front_fraction(g_small, s, 0) / uni_law - 1) < 0.015
assert abs(front_fraction(g_small, s, 2) / bi_law - 1) < 0.03

# ---- time-domain simulation of the echo of a one-signed pulse ----
g_sim, dt, steps, t_hit = 5.0, 0.005, 2000, 8 * s
middle = steps + 100
x_over_c = (np.arange(2 * middle + 1) - middle) * dt


def incoming(t):
    return s * np.sqrt(np.pi / 2) * (1 + erf((t - t_hit) / (s * np.sqrt(2))))


half_damp = np.where(x_over_c > 0, g_sim * dt / 2, 0.0)
half_damp[middle] = g_sim * dt / 4
old, now = incoming(-dt - x_over_c), incoming(-x_over_c)
edge = [now[middle]]
for _ in range(steps):
    new = now.copy()
    new[1:-1] = (now[2:] + now[:-2] - old[1:-1] * (1 - half_damp[1:-1])) \
        / (1 + half_damp[1:-1])
    old, now = now, new
    edge.append(now[middle])
times = np.arange(steps + 1) * dt
echo_sim = np.diff(np.array(edge) - incoming(times)) / dt
mid_times = times[:-1] + dt / 2
pulse = np.exp(-(mid_times - t_hit) ** 2 / (2 * s * s))
lag = np.arange(1, steps) * dt
kernel = np.concatenate(([-g_sim / 8], -ive(1, g_sim * lag / 2) / lag))
echo_law = np.convolve(kernel, pulse)[:steps] * dt
echo_error = np.max(abs(echo_sim - echo_law)) / np.max(abs(echo_law))
assert echo_error < 0.01
sim_fraction = np.sum(echo_sim ** 2) / np.sum(pulse ** 2)
spec_fraction = front_fraction(g_sim, s, 0)
assert abs(sim_fraction / spec_fraction - 1) < 0.01


# ---- silicon-like chain layers: energy returned from a two-signed pulse ----
# The thickness is rounded to fit a whole number of atoms.
def layer_return(g, thickness, ramp=False, points=400):
    w = (np.arange(points) + 0.5) * (6 / s) / points
    weight = w ** 2 * np.exp(-(w * s) ** 2)
    count = int(round(thickness / a_si - 0.5))
    shape = (np.arange(count) + 0.5) / (count + 0.5) if ramp \
        else np.ones(count)
    share = abs(r_chain(w, g * shape, a_si)) ** 2
    return np.sum(weight * share) / np.sum(weight)


mesh_shift = abs(layer_return(3, 10) - layer_return(3, 10, points=800))
assert mesh_shift < 1e-4
g_grid = np.logspace(-1, 2.5, 71)
best = {}
for thickness in (2.0, 10.0):
    for ramp in (False, True):
        shares = [layer_return(g, thickness, ramp) for g in g_grid]
        i = int(np.argmin(shares))
        assert 0 < i < len(g_grid) - 1            # true interior optimum
        best[thickness, ramp] = (g_grid[i], shares[i])
assert best[10.0, True][1] < best[10.0, False][1]

# ---- size of neglected effects ----
radius, wave_energy, temperature = 8.0, 100.0, 300.0   # nm, eV, K
eV = const.e
modulus = density * (c * 1e3) ** 2 * 1e-27 / eV        # eV/nm3
shell = 4 * np.pi * radius ** 2 * c * 4 * s            # pulse lasts about 4s
wave_density = wave_energy / shell
strain = np.sqrt(wave_density / modulus)
atom_mass = 28.0855 * const.atomic_mass
atoms = density / atom_mass * 1e-27                    # per nm3
thermal_density = 3 * atoms * const.k * temperature / eV
quantum = const.hbar * w0 * 1e12 / (const.k * temperature)

print(f"sound speed {c} nm/ps, layer spacing {a_si} nm")
print(f"density {density:.0f} kg/m3, frequency {freq} THz")
print(f"angular frequency {w0:.3f} rad/ps, wavelength {c/freq:.2f} nm")
print(f"pulse width s {s} ps")
print(f"weak test g/w=0.02: chain |r| {abs(r_weak_num):.6f}")
print(f"weak test g/w=0.02: g/(4w) {abs(r_weak_law):.6f}")
for g in rates:
    amp = abs(r_exact(w0, g))
    print(f"g={g:.0f}/ps: g/4w {g/(4*w0):.4f}, exact |r| {amp:.4f}, "
          f"energy {100*amp**2:.3f} %")
print(f"ramp {ramp_length} nm, |r|/(g/4w): chain {ramp_num:.4f}, "
      f"law {ramp_law:.4f}")
print(f"pulse constant C {C_freq:.5f} (time integral {C_time:.5f})")
for g in rates:
    print(f"g={g:.0f}/ps front return: one-signed "
          f"{100*front_fraction(g, s, 0):.2f} %, two-signed "
          f"{100*front_fraction(g, s, 2):.3f} %")
print(f"small-g laws at 1/ps: one-signed "
      f"{100*2*C_freq/np.sqrt(np.pi)*s:.2f} %, two-signed {100*s*s/8:.3f} %")
print(f"echo test g={g_sim:.0f}/ps: simulated {100*sim_fraction:.2f} %, "
      f"spectral {100*spec_fraction:.2f} %")
print(f"echo waveform largest relative error {echo_error:.1e}")
for thickness in (2.0, 10.0):
    for g in rates:
        share = layer_return(g, thickness)
        print(f"layer {thickness:.0f} nm, g={g:.0f}/ps: returned "
              f"{100*share:.2f} % = {wave_energy*share:.2f} eV")
    print(f"layer {thickness:.0f} nm, g=1/ps: exp(-2gL/c) "
          f"{100*np.exp(-2*thickness/c):.2f} %")
for (thickness, ramp), (g, share) in best.items():
    name = "ramp, top" if ramp else "uniform"
    print(f"best {thickness:.0f} nm {name} g {g:.2f}/ps: "
          f"returned {100*share:.3f} %")
print(f"frequency-mesh shift of returned share {100*mesh_shift:.1e} %")
print(f"wave energy {wave_energy:.0f} eV, border radius {radius:.0f} nm")
print(f"echo travel time to border and back {2*radius/c:.2f} ps")
print(f"chain top frequency {w_max/(2*np.pi):.2f} THz")
print(f"lattice factor at 1 THz {1/(1-(w0/w_max)**2):.4f}")
print(f"lattice factor at 8 THz {lattice_factor:.4f}, "
      f"chain {lattice_num/(g_high/(4*w_high)):.4f}")
print(f"scalar-wave oblique factor: 45 deg {oblique_ratio[45]:.3f}, "
      f"60 deg {oblique_ratio[60]:.3f}")
print(f"curvature parameter 1/(kR) for the wavelength above: {c/(w0*radius):.3f}")
print(f"wave energy density {wave_density:.4f} eV/nm3")
print(f"rms strain of the pulse {100*strain:.2f} %")
print(f"classical thermal energy density at {temperature:.0f} K "
      f"{thermal_density:.2f} eV/nm3")
print(f"quantum ratio hbar*w/(kT) {quantum:.3f}")
print("ALL CHECKS PASSED")
```

It prints:

```
sound speed 8.4 nm/ps, layer spacing 0.136 nm
density 2330 kg/m3, frequency 1.0 THz
angular frequency 6.283 rad/ps, wavelength 8.40 nm
pulse width s 0.2 ps
weak test g/w=0.02: chain |r| 0.004999
weak test g/w=0.02: g/(4w) 0.005000
g=1/ps: g/4w 0.0398, exact |r| 0.0396, energy 0.157 %
g=10/ps: g/4w 0.3979, exact |r| 0.3015, energy 9.088 %
g=100/ps: g/4w 3.9789, exact |r| 0.6990, energy 48.861 %
ramp 3.0 nm, |r|/(g/4w): chain 0.3488, law 0.3484
pulse constant C 0.23746 (time integral 0.23746)
g=1/ps front return: one-signed 4.90 %, two-signed 0.413 %
g=10/ps front return: one-signed 28.62 %, two-signed 12.579 %
g=100/ps front return: one-signed 65.55 %, two-signed 52.141 %
small-g laws at 1/ps: one-signed 5.36 %, two-signed 0.500 %
echo test g=5/ps: simulated 18.45 %, spectral 18.48 %
echo waveform largest relative error 1.0e-04
layer 2 nm, g=1/ps: returned 71.24 % = 71.24 eV
layer 2 nm, g=10/ps: returned 14.84 % = 14.84 eV
layer 2 nm, g=100/ps: returned 52.77 % = 52.77 eV
layer 2 nm, g=1/ps: exp(-2gL/c) 62.11 %
layer 10 nm, g=1/ps: returned 9.84 % = 9.84 eV
layer 10 nm, g=10/ps: returned 12.63 % = 12.63 eV
layer 10 nm, g=100/ps: returned 52.79 % = 52.79 eV
layer 10 nm, g=1/ps: exp(-2gL/c) 9.25 %
best 2 nm uniform g 10.00/ps: returned 14.838 %
best 2 nm ramp, top g 31.62/ps: returned 20.905 %
best 10 nm uniform g 2.24/ps: returned 2.217 %
best 10 nm ramp, top g 5.62/ps: returned 0.895 %
frequency-mesh shift of returned share 3.1e-14 %
wave energy 100 eV, border radius 8 nm
echo travel time to border and back 1.90 ps
chain top frequency 19.66 THz
lattice factor at 1 THz 1.0026
lattice factor at 8 THz 1.1984, chain 1.1984
scalar-wave oblique factor: 45 deg 2.000, 60 deg 3.999
curvature parameter 1/(kR) for the wavelength above: 0.167
wave energy density 0.0185 eV/nm3
rms strain of the pulse 0.42 %
classical thermal energy density at 300 K 3.87 eV/nm3
quantum ratio hbar*w/(kT) 0.160
ALL CHECKS PASSED
```
